**Final rate of saturation under lateral repulsion**

The program studies irreversible adsorption with $dx/dt=k(1-x)e^{-bx}$, where $x$ is the filled fraction of sites, $k$ the rate constant per empty site at zero coverage, and $b=w/k_{\rm B}T$ for a barrier raised by $w$ at full coverage. The result is that the empty fraction ends as $A\exp(-k_{\rm end}t)$, with $k_{\rm end}=ke^{-b}$ and $A=e^{-\mathrm{Ein}(b)}$. By direct integration of the rate law at two values of $b$, it asserts the closed formula for the time, the final rate and the amplitude. It also asserts that a quadratic barrier with the same end value gives the same final rate but another amplitude, and that successive stages are slowed more and more. A master equation on a 3 by 4 lattice with neighbour repulsion confirms the final rate without a mean field. Further assertions cover finite sticking, slow desorption and the falling rate caused by unequal sites. For the example, the output shows the time to 99 % coverage rising from 0.097 s to 0.765 s, while the final rate drops from 47.6 to 4.09 per second. A spread of site barriers of 0.02 eV lengthens that time further, to 1.36 s, the largest of the neglected effects that were sized.

## Numerical verification

```python
"""
Result under test: irreversible adsorption with a barrier raised by w*x,
    dx/dt = k (1 - x) exp(-b x),   b = w/(kB T),
ends as 1 - x -> A exp(-k_end t), with k_end = k exp(-b) and
A = exp(-Ein(b)), Ein(b) = gamma + ln b + E1(b).
Symbols: x filled fraction of sites, y = 1 - x, k rate constant per empty
site at x = 0, tau = k t dimensionless time, s0 initial sticking.
The final rate is also tested for a local (neighbour) repulsion, for finite
sticking and for slow desorption; a spread of site barriers is sized.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.special import exp1


def tau_formula(y, b):
    """Closed form of k*t needed to bring the empty fraction down to y."""
    return np.exp(b) * (exp1(b * y) - exp1(b))


def amplitude_formula(b):
    return np.exp(-(np.euler_gamma + np.log(b) + exp1(b)))


def integrate_log_vacancy(specific_rate, taus):
    """Integrate u = -ln(y) from the rate law; specific_rate(x) = -dlny/dtau."""
    sol = solve_ivp(lambda t, u: [specific_rate(-np.expm1(-u[0]))],
                    (0.0, taus[-1]), [0.0], t_eval=taus,
                    method="DOP853", rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[0]


def lattice_run(rows, cols, b, tau_end):
    """Master equation over all fillings of a periodic square lattice.
    Each filled neighbour (of four) raises the barrier by w/4.
    Returns k*t at 99 % mean coverage and the late logarithmic slope."""
    n = rows * cols
    states = np.arange(2 ** n)
    filled = [(states >> i) & 1 for i in range(n)]
    target, source, value = [], [], []
    for r in range(rows):
        for c in range(cols):
            i = r * cols + c
            neighbours = [((r + 1) % rows) * cols + c,
                          ((r - 1) % rows) * cols + c,
                          r * cols + (c + 1) % cols,
                          r * cols + (c - 1) % cols]
            count = sum(filled[j] for j in neighbours)
            empty = states[filled[i] == 0]
            rate = np.exp(-b * count[empty] / 4.0)
            target += [empty | (1 << i), empty]
            source += [empty, empty]
            value += [rate, -rate]
    generator = coo_matrix(
        (np.concatenate(value),
         (np.concatenate(target), np.concatenate(source))),
        shape=(2 ** n, 2 ** n)).tocsr()
    vacancy = 1.0 - sum(filled) / n
    start = np.zeros(2 ** n)
    start[0] = 1.0

    def reach_99(t, p):
        return vacancy @ p - 0.01

    times = [0.9 * tau_end, tau_end]
    sol = solve_ivp(lambda t, p: generator @ p, (0.0, tau_end), start,
                    t_eval=times, events=reach_99, method="RK45",
                    rtol=1e-8, atol=1e-12)
    assert sol.success and len(sol.t_events[0]) >= 1
    y_late = vacancy @ sol.y
    slope = np.log(y_late[0] / y_late[1]) / (times[1] - times[0])
    return sol.t_events[0][0], slope


# ---------------- example parameters (rough or round values) -------------
T = 473.0                 # K
p_torr = 0.1              # Torr
mass_u = 26.982 + 3 * (12.011 + 3 * 1.008)   # Al(CH3)3, atomic mass units
sites_nm2 = 4.0           # sites per nm^2
s0 = 1.0e-3               # initial sticking
w = 0.10                  # eV, barrier rise at full coverage
pulse = 0.1               # s
E_des, w_des, nu_des = 1.6, 0.10, 1.0e13     # eV, eV, 1/s
sigma = 0.02              # eV, spread of site barriers

kB_eV = const.k / const.e
kT = kB_eV * T
b = w / kT
flux = p_torr * const.torr / np.sqrt(
    2 * np.pi * mass_u * const.atomic_mass * const.k * T) * 1e-18
k = s0 * flux / sites_nm2
k_end = k * np.exp(-b)
A = amplitude_formula(b)

# ---------------- mean-field law: times, final rate, amplitude -----------
for bb in (b, 6.0):
    taus = np.exp(bb) * np.array([0.02, 0.2, 1.0, 3.0, 14.0, 16.0])
    u = integrate_log_vacancy(lambda x: np.exp(-bb * x), taus)
    assert np.allclose(tau_formula(np.exp(-u), bb), taus, rtol=1e-7)
    late_slope = (u[-1] - u[-2]) / (taus[-1] - taus[-2])
    assert abs(late_slope * np.exp(bb) - 1) < 1e-4
    late_amplitude = np.exp(-u[-1] + np.exp(-bb) * taus[-1])
    assert abs(late_amplitude / amplitude_formula(bb) - 1) < 1e-4

# another barrier shape with the same value at full coverage
taus = np.exp(b) * np.array([14.0, 16.0])
u_quad = integrate_log_vacancy(lambda x: np.exp(-b * x * x), taus)
slope_quad = (u_quad[1] - u_quad[0]) / (taus[1] - taus[0])
A_quad = np.exp(-u_quad[1] + np.exp(-b) * taus[1])
assert abs(slope_quad * np.exp(b) - 1) < 1e-4
assert abs(A_quad / A - 1) > 0.05

# ---------------- slowdown of successive stages --------------------------
edges = [1.0, 0.5, 0.1, 0.01, 0.001]
stage_slow = []
for y1, y2 in zip(edges[:-1], edges[1:]):
    stage = tau_formula(y2, b) - tau_formula(y1, b)
    stage_slow.append(stage / np.log(y1 / y2))
    # same quantity as an average of exp(b x) over ln y
    mean = quad(lambda v: np.exp(b * (1 - np.exp(-v))),
                -np.log(y1), -np.log(y2))[0] / np.log(y1 / y2)
    assert abs(mean / stage_slow[-1] - 1) < 1e-8
assert np.all(np.diff(stage_slow) > 0) and stage_slow[-1] < np.exp(b)

tau99 = tau_formula(0.01, b)
t99 = tau99 / k
t99_langmuir = np.log(100.0) / k
t99_no_amplitude = np.log(100.0) / k_end
t99_late_form = np.log(100.0 * A) / k_end
y_pulse = brentq(lambda y: tau_formula(y, b) - k * pulse, 1e-9, 1.0)
y_pulse_langmuir = np.exp(-k * pulse)
y_ten_percent = np.log(1.1) / b

# ---------------- local repulsion on small lattices ----------------------
tau99_12, slope_12 = lattice_run(3, 4, b, 100.0)
assert abs(slope_12 * np.exp(b) - 1) < 1e-3
tau99_16, _ = lattice_run(4, 4, b, 60.0)

# ---------------- finite sticking: trapping, then reaction or escape -----
s_test = 0.3
r_test = s_test / (1 - s_test)


def trapping_rate(x):
    reaction = r_test * np.exp(-b * x)
    return reaction / (s_test * (1 + reaction * (1 - x)))


taus = np.exp(b) * np.array([0.3, 10.0, 12.0])
u = integrate_log_vacancy(trapping_rate, taus)
slope_trap = (u[2] - u[1]) / (taus[2] - taus[1])
assert abs(slope_trap * np.exp(b) * (1 - s_test) - 1) < 1e-4
y_trap = np.exp(-u)
assert np.allclose(s_test * (1 - y_trap)
                   + (1 - s_test) * tau_formula(y_trap, b), taus, rtol=1e-7)
sticking_change = (s0 * 0.99 + (1 - s0) * tau99) / tau99 - 1

# ---------------- slow desorption ----------------------------------------
c = w_des / kT
k_des_full = nu_des * np.exp(-(E_des - w_des) / kT)
rho = k_des_full / k_end


def net_rate(y):
    """dx/dt in units of k_end, written with y = 1 - x."""
    return y * np.exp(b * y) - rho * (1 - y) * np.exp(-c * y)


y_eq = brentq(net_rate, 0.0, 0.5, xtol=1e-15)
h = 1e-5
relaxation = (net_rate(y_eq + h) - net_rate(y_eq - h)) / (2 * h)
first_order = 1 + rho * (1 + 2 * b + c)
assert abs(relaxation - first_order) < 100 * rho ** 2 + 1e-8

# ---------------- spread of site barriers (mean initial rate kept) -------
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()


def spread_result(width, y_target):
    """k*t and -dlny/dtau at y_target for a Gaussian spread of barriers."""
    q = width / kT
    g = np.exp(-q * nodes - q * q / 2)

    def mean_y(theta):
        return weights @ np.exp(-g * theta)

    theta = brentq(lambda z: mean_y(z) - y_target, 0.0, 500.0)
    tau = quad(lambda z: np.exp(b * (1 - mean_y(z))), 0, theta,
               limit=200)[0]
    local = (weights * g) @ np.exp(-g * theta) / y_target
    return tau, local * np.exp(-b * (1 - y_target))


assert abs(spread_result(0.0, 0.01)[0] / tau99 - 1) < 1e-6
tau99_spread, rate99_spread = spread_result(sigma, 0.01)
_, rate999_spread = spread_result(sigma, 0.001)
assert rate999_spread < rate99_spread < np.exp(-b * 0.99)

# ---------------- printed numbers ----------------------------------------
print(f"temperature                        {T:.0f} K")
print(f"kT                                 {kT:.5f} eV")
print(f"pressure                           {p_torr:.1f} Torr")
print(f"molecular mass                     {mass_u:.2f} u")
print(f"site density                       {sites_nm2:.1f} per nm^2")
print(f"initial sticking s0                {s0:.4f}")
print(f"barrier rise w at full coverage    {w:.2f} eV")
print(f"b = w/kT                           {b:.4f}")
print(f"exp(-b)                            {np.exp(-b):.5f}")
print(f"exp(+b)                            {np.exp(b):.3f}")
print(f"flux F                             {flux:.4e} per nm^2 per s")
print(f"k at zero coverage                 {k:.3f} 1/s")
print(f"k_end                              {k_end:.4f} 1/s")
print(f"Ein(b)                             {-np.log(A):.4f}")
print(f"amplitude A, linear barrier        {A:.4f}")
print(f"amplitude A, quadratic barrier     {A_quad:.4f}")
print(f"quadratic: final rate / k          {slope_quad:.5f}")
print(f"empty fraction, rate 10% above end {y_ten_percent:.4f}")
print(f"time to 99%, Langmuir              {t99_langmuir:.4f} s")
print(f"time to 99%, with repulsion        {t99:.4f} s")
print(f"ratio of these times               {t99 / t99_langmuir:.3f}")
print(f"time to 99%, late form with A      {t99_late_form:.4f} s")
print(f"time to 99%, late form, A set to 1 {t99_no_amplitude:.4f} s")
print(f"pulse length                       {pulse:.2f} s")
print(f"coverage after pulse, Langmuir     {1 - y_pulse_langmuir:.4f}")
print(f"coverage after pulse, repulsion    {1 - y_pulse:.4f}")
for name, value in zip(("0-50%", "50-90%", "90-99%", "99-99.9%"),
                       stage_slow):
    print(f"slowdown of stage {name:<10}       {value:.3f}")
for temp in (423.0, T, 573.0):
    print(f"exp(-w/kT) at {temp:.0f} K                "
          f"{np.exp(-w / (kB_eV * temp)):.4f}")
print(f"lattice 3x4: final rate / k        {slope_12:.5f}")
print(f"lattice 3x4: time to 99%           {tau99_12 / k:.4f} s")
print(f"lattice 4x4: time to 99%           {tau99_16 / k:.4f} s")
print(f"flux-limited filling time N/F      {sites_nm2 / flux:.3e} s")
print(f"finite sticking: change of t99     {100 * sticking_change:.3f} %")
print(f"sticking {s_test:.1f}: final rate / k        {slope_trap:.5f}")
print(f"desorption barrier, empty surface  {E_des:.2f} eV")
print(f"its lowering at full coverage      {w_des:.2f} eV")
print(f"desorption prefactor               {nu_des:.1e} 1/s")
print(f"desorption rate at full coverage   {k_des_full:.3e} 1/s")
print(f"rho = desorption rate / k_end      {rho:.3e}")
print(f"equilibrium empty fraction         {y_eq:.3e}")
print(f"relaxation rate / k_end            {relaxation:.6f}")
print(f"first-order formula for it         {first_order:.6f}")
print(f"spread of site barriers            {sigma:.2f} eV")
print(f"spread: time to 99%                {tau99_spread / k:.4f} s")
print(f"spread: log rate at 99%            {k * rate99_spread:.4f} 1/s")
print(f"spread: log rate at 99.9%          {k * rate999_spread:.4f} 1/s")
print("ALL CHECKS PASSED")
```

Output:

```
temperature                        473 K
kT                                 0.04076 eV
pressure                           0.1 Torr
molecular mass                     72.09 u
site density                       4.0 per nm^2
initial sticking s0                0.0010
barrier rise w at full coverage    0.10 eV
b = w/kT                           2.4534
exp(-b)                            0.08600
exp(+b)                            11.628
flux F                             1.9023e+05 per nm^2 per s
k at zero coverage                 47.558 1/s
k_end                              4.0901 1/s
Ein(b)                             1.5012
amplitude A, linear barrier        0.2229
amplitude A, quadratic barrier     0.1304
quadratic: final rate / k          0.08600
empty fraction, rate 10% above end 0.0388
time to 99%, Langmuir              0.0968 s
time to 99%, with repulsion        0.7649 s
ratio of these times               7.899
time to 99%, late form with A      0.7589 s
time to 99%, late form, A set to 1 1.1259 s
pulse length                       0.10 s
coverage after pulse, Langmuir     0.9914
coverage after pulse, repulsion    0.7468
slowdown of stage 0-50%            2.103
slowdown of stage 50-90%           6.554
slowdown of stage 90-99%           10.584
slowdown of stage 99-99.9%         11.517
exp(-w/kT) at 423 K                0.0644
exp(-w/kT) at 473 K                0.0860
exp(-w/kT) at 573 K                0.1320
lattice 3x4: final rate / k        0.08600
lattice 3x4: time to 99%           0.8772 s
lattice 4x4: time to 99%           0.8858 s
flux-limited filling time N/F      2.103e-05 s
finite sticking: change of t99     -0.097 %
sticking 0.3: final rate / k        0.12286
desorption barrier, empty surface  1.60 eV
its lowering at full coverage      0.10 eV
desorption prefactor               1.0e+13 1/s
desorption rate at full coverage   1.041e-03 1/s
rho = desorption rate / k_end      2.546e-04
equilibrium empty fraction         2.542e-04
relaxation rate / k_end            1.002127
first-order formula for it         1.002129
spread of site barriers            0.02 eV
spread: time to 99%                1.3629 s
spread: log rate at 99%            1.8136 1/s
spread: log rate at 99.9%          1.3240 1/s
ALL CHECKS PASSED
```
